# Magnetic dipole lines within one LS term: two derivations: a program that tests the result

```python
"""
Magnetic dipole (M1) transitions in pure LS coupling.

Result under test: L+2S connects no two different LS terms, and inside a term
    strength(J, J-1) = [J^2-(L-S)^2] [(L+S+1)^2-J^2] / (4J)   in mu_B^2.
L, S, J: orbital, spin and total angular momentum in units of hbar.
Strength: sum of |matrix element|^2 over both sets of M and over x, y, z.
zeta: spin-orbit constant in H_so = zeta * sum_i l_i.s_i.
F2, F4: Slater integrals of the d shell; the d^3 model uses F2 as energy unit.
Example: Sc 3d 4s^2 2D, J=5/2 -> 3/2, with a Hartree-Fock [Ar]4s^2 core.
"""
import itertools
import numpy as np
import sympy as sp
from sympy.physics.wigner import wigner_3j
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from pyscf import gto, scf


def angular_momentum(j):
    """Matrices of x, y, z components, with m running from j down to -j."""
    m = j - np.arange(int(round(2 * j)) + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2 + 0j,
            (raising - raising.T) / 2j,
            np.diag(m) + 0j]


def product_space(l_value, s_value):
    dim_l, dim_s = int(2 * l_value + 1), int(2 * s_value + 1)
    orbital = [np.kron(c, np.eye(dim_s)) for c in angular_momentum(l_value)]
    spin = [np.kron(np.eye(dim_l), c) for c in angular_momentum(s_value)]
    return orbital, spin


def level_blocks(orbital, spin, l_value, s_value):
    """Orthonormal states of each J, by diagonalization of J^2."""
    j_squared = sum((a + b) @ (a + b) for a, b in zip(orbital, spin))
    values, vectors = np.linalg.eigh(j_squared)
    blocks = {}
    for n in range(int(2 * min(l_value, s_value)) + 1):
        j = abs(l_value - s_value) + n
        blocks[j] = vectors[:, abs(values - j * (j + 1)) < 1e-7]
        assert blocks[j].shape[1] == int(2 * j + 1)
    return blocks


def strength(first, second, vector_operator):
    return sum(np.linalg.norm(first.conj().T @ c @ second) ** 2
               for c in vector_operator)


def closed_strength(l_value, s_value, j):
    return ((j**2 - (l_value - s_value)**2)
            * ((l_value + s_value + 1)**2 - j**2) / (4 * j))


# Symbolic elimination of the moment relations against the factored result.
Ls, Ss, Js, w_down, w_up = sp.symbols("L S J w_down w_up", positive=True)
X_sym = Ss * (Ss + 1)
b_sym = (Js * (Js + 1) - Ls * (Ls + 1) - X_sym) / 2
w_same = (b_sym + X_sym)**2 / (Js * (Js + 1))
solution = sp.solve([w_down + w_same + w_up - X_sym,
                     Js * w_down - (Js + 1) * w_up - b_sym],
                    [w_down, w_up], dict=True)[0]
assert sp.simplify((2 * Js + 1) * solution[w_down]
                   - closed_strength(Ls, Ss, Js)) == 0

# Explicit matrices for many terms: moments, selection rule in J, strengths.
g_electron = abs(const.value("electron g factor"))
largest_error = 0.0
lines_tested = 0
for l_value in range(5):
    for twice_s in range(6):
        s_value = twice_s / 2
        orbital, spin = product_space(l_value, s_value)
        moment = [a + 2 * b for a, b in zip(orbital, spin)]
        moment_g = [a + g_electron * b for a, b in zip(orbital, spin)]
        blocks = level_blocks(orbital, spin, l_value, s_value)
        X = s_value * (s_value + 1)
        for j, states in blocks.items():
            b = (j * (j + 1) - l_value * (l_value + 1) - X) / 2
            spin_part = {k: strength(states, other, spin)
                         for k, other in blocks.items()}
            assert np.isclose(sum(spin_part.values()), (2*j + 1) * X,
                              atol=1e-9)
            weighted = sum(k * (k + 1) * v for k, v in spin_part.items())
            assert np.isclose(weighted,
                              (2*j + 1) * (X * j * (j + 1) - 2 * b), atol=1e-8)
            if j > 0:
                assert np.isclose(spin_part[j], (2*j + 1) * (b + X)**2
                                  / (j * (j + 1)), atol=1e-9)
            for k, other in blocks.items():
                if k >= j:
                    continue
                found = strength(states, other, moment)
                if j - k > 1.5:
                    assert found < 1e-16
                    continue
                expected = closed_strength(l_value, s_value, j)
                largest_error = max(largest_error, abs(found - expected))
                assert np.isclose(strength(states, other, moment_g),
                                  (g_electron - 1)**2 * expected, atol=1e-9)
                lines_tested += 1
assert largest_error < 1e-9

# All 120 antisymmetric states of three d electrons.
orbital_d, spin_d = product_space(2, 0.5)
triples = list(itertools.combinations(range(10), 3))
antisymmetric = np.zeros((1000, len(triples)))
permutation_signs = (1, -1, -1, 1, 1, -1)
for column, triple in enumerate(triples):
    for sign, (p, q, r) in zip(permutation_signs,
                               itertools.permutations(triple)):
        antisymmetric[100 * p + 10 * q + r, column] = sign / np.sqrt(6)


def one_body(operator):
    return 3 * antisymmetric.T @ (np.kron(operator, np.eye(100))
                                  @ antisymmetric)


F2, F4 = 1.0, 0.6
m_values = (2, 1, 0, -1, -2)
pair_repulsion = np.zeros((100, 100))
for rank, slater in ((2, F2), (4, F4)):
    reduced = 5 * float(wigner_3j(2, rank, 2, 0, 0, 0))
    harmonic = {q: np.zeros((5, 5)) for q in range(-rank, rank + 1)}
    for row, m_row in enumerate(m_values):
        for col, m_col in enumerate(m_values):
            q = m_row - m_col
            if abs(q) <= rank:
                harmonic[q][row, col] = (-1)**m_row * reduced * float(
                    wigner_3j(2, rank, 2, -m_row, q, m_col))
    for q in harmonic:
        pair_repulsion += slater * (-1)**q * np.kron(
            np.kron(harmonic[q], np.eye(2)), np.kron(harmonic[-q], np.eye(2)))
repulsion = 3 * antisymmetric.T @ (np.kron(pair_repulsion, np.eye(10))
                                   @ antisymmetric)
total_L = [one_body(c) for c in orbital_d]
total_S = [one_body(c) for c in spin_d]
moment_d3 = [a + 2 * b for a, b in zip(total_L, total_S)]
spin_orbit = one_body(sum(a @ b for a, b in zip(orbital_d, spin_d)))

energies, vectors = np.linalg.eigh(repulsion)
group = np.concatenate(([0], np.cumsum(np.diff(energies) > 1e-8)))
group_sizes = np.bincount(group)
assert sorted(group_sizes) == [10, 10, 12, 14, 18, 28, 28]
different = group[:, None] != group[None, :]
cross_moment = max(abs(vectors.conj().T @ c @ vectors)[different].max()
                   for c in moment_d3)
cross_spin_orbit = abs(vectors.conj().T @ spin_orbit @ vectors)[different].max()
assert cross_moment < 1e-10 and cross_spin_orbit > 0.1

L_squared = sum(c @ c for c in total_L)
S_squared = sum(c @ c for c in total_S)
doublet_D = [vectors[:, group == n] for n in np.flatnonzero(group_sizes == 10)]
for states in doublet_D:
    assert np.allclose(states.conj().T @ L_squared @ states, 6 * np.eye(10))
    assert np.allclose(states.conj().T @ S_squared @ states, 0.75 * np.eye(10))
strength_D_D = strength(doublet_D[0], doublet_D[1], moment_d3)
assert strength_D_D < 1e-18

# The degenerate 2P and 2H terms are separated by L^2, not by energy.
size_28 = [n for n in np.flatnonzero(group_sizes == 28) if n != 0]
mixed_space = vectors[:, group == size_28[0]]
l2_values, l2_vectors = np.linalg.eigh(
    mixed_space.conj().T @ L_squared @ mixed_space)
term_P = mixed_space @ l2_vectors[:, abs(l2_values - 2) < 1e-7]
term_H = mixed_space @ l2_vectors[:, abs(l2_values - 30) < 1e-7]
assert term_P.shape[1] == 6 and term_H.shape[1] == 22
strength_P_H = strength(term_P, term_H, moment_d3)
assert strength_P_H < 1e-18


def quartet_F_with_coupling(zeta_model):
    """Three lines inside the ground 4F term and its strength to all others."""
    states = np.linalg.eigh(repulsion + zeta_model * spin_orbit)[1]
    levels = {1.5: states[:, 0:4], 2.5: states[:, 4:10],
              3.5: states[:, 10:18], 4.5: states[:, 18:28]}
    inside = np.array([strength(levels[j], levels[j - 1], moment_d3)
                       for j in (2.5, 3.5, 4.5)])
    outside = strength(states[:, :28], states[:, 28:], moment_d3)
    return inside, outside


pure_F = np.array([closed_strength(3, 1.5, j) for j in (2.5, 3.5, 4.5)])
weak_inside, weak_outside = quartet_F_with_coupling(2e-4)
double_inside, double_outside = quartet_F_with_coupling(4e-4)
assert np.allclose(weak_inside, pure_F, rtol=1e-3)
defect_ratio = abs(double_inside - pure_F).sum() / abs(
    weak_inside - pure_F).sum()
outside_ratio = double_outside / weak_outside
# Terms of higher order in zeta shift both ratios slightly away from 4.
assert abs(defect_ratio - 4) < 0.15 and abs(outside_ratio - 4) < 0.15
zeta_example = 0.004
example_inside, example_outside = quartet_F_with_coupling(zeta_example)

# Sc: closed-shell [Ar]4s^2 core and a 3d orbital in its frozen field.
basis_name = "def2-TZVP"
atom = gto.M(atom="Sc 0 0 0", basis=basis_name, charge=1, spin=0, verbose=0)
nuclear_charge = atom.atom_charge(0)
ao_l = np.array([atom.bas_angular(shell) for shell in range(atom.nbas)
                 for _ in range((2 * atom.bas_angular(shell) + 1)
                                * atom.bas_nctr(shell))])


def orbital_l(coefficients):
    return ao_l[np.argmax(abs(coefficients), axis=0)]


def occupy_core(mo_energy=None, mo_coeff=None):
    """Fill 1s-4s and 2p-3p, whatever the position of the 3d level."""
    kinds = orbital_l(mo_coeff)
    occupation = np.zeros(len(mo_energy))
    occupation[np.flatnonzero(kinds == 0)[:4]] = 2
    occupation[np.flatnonzero(kinds == 1)[:6]] = 2
    return occupation


mean_field = scf.RHF(atom)
mean_field.get_occ = occupy_core
mean_field.conv_tol = 1e-10
mean_field.max_cycle = 100
mean_field.kernel()
assert mean_field.converged
core_density_matrix = np.asarray(mean_field.make_rdm1())
d_columns = np.flatnonzero(orbital_l(mean_field.mo_coeff) == 2)[:5]
d_energies = mean_field.mo_energy[d_columns]
assert np.ptp(d_energies) < 1e-6 and d_energies.max() < 0
d_orbitals = mean_field.mo_coeff[:, d_columns]

log_r = np.linspace(np.log(1e-6), np.log(60.0), 6001)
radius = np.exp(log_r)
points = np.column_stack((0 * radius, 0 * radius, radius))
ao_values = atom.eval_gto("GTOval_sph", points)
core_density = np.einsum("pi,ij,pj->p", ao_values, core_density_matrix,
                         ao_values, optimize=True)
enclosed = cumulative_trapezoid(4 * np.pi * radius**3 * core_density, log_r,
                                initial=0)
radial_3d = (4 * np.pi / 5) * radius**2 * ((ao_values @ d_orbitals)**2).sum(1)
assert abs(enclosed[-1] - 20) < 1e-3
assert abs(trapezoid(radial_3d * radius, log_r) - 1) < 1e-5

inverse_cube = trapezoid(radial_3d / radius**2, log_r)
screened_cube = trapezoid(radial_3d * (nuclear_charge - enclosed)
                          / radius**2, log_r)
# Analytic Gaussian integrals: the z part has eigenvalues +-i m <r^-3>.
orbit_matrix = d_orbitals.T @ atom.intor("int1e_prinvxp")[2] @ d_orbitals
analytic_cube = abs(np.linalg.eigvals(orbit_matrix)).max() / 2
assert np.isclose(inverse_cube, analytic_cube, rtol=1e-4)


def core_potential(distance):
    with atom.with_rinv_origin((0.0, 0.0, distance)):
        return np.sum(atom.intor("int1e_rinv") * core_density_matrix)


for distance in (0.3, 0.8, 2.0):
    step = 1e-3
    slope = (core_potential(distance + step)
             - core_potential(distance - step)) / (2 * step)
    charge_inside = np.interp(distance, radius, enclosed)
    # Finite differences and the radial grid limit this comparison.
    assert np.isclose(-slope * distance**2, charge_inside, rtol=2e-4)

hartree_to_cm = const.value("hartree-inverse meter relationship") / 100
zeta_cm = 0.5 * const.alpha**2 * screened_cube * hartree_to_cm
splitting_cm = 2.5 * zeta_cm
fine_levels = np.linalg.eigvalsh(
    zeta_cm * sum(a @ b for a, b in zip(orbital_d, spin_d)))
assert np.isclose(fine_levels[-1] - fine_levels[0], splitting_cm)

# Emission rate: closed formula against a golden-rule sum over photon modes.
bohr_magneton = const.value("Bohr magneton")
strength_Sc = closed_strength(2, 0.5, 2.5)


def emission_rate(wavenumber_cm, line_strength, upper_j):
    omega = 2 * np.pi * const.c * 100 * wavenumber_cm
    return (const.mu_0 * omega**3 * bohr_magneton**2 * line_strength
            / (3 * np.pi * const.hbar * const.c**3 * (2 * upper_j + 1)))


rate_Sc = emission_rate(splitting_cm, strength_Sc, 2.5)
blocks_D = level_blocks(orbital_d, spin_d, 2, 0.5)
elements = np.array([blocks_D[1.5].conj().T @ (a + 2 * b) @ blocks_D[2.5]
                     for a, b in zip(orbital_d, spin_d)]) * bohr_magneton
omega_Sc = 2 * np.pi * const.c * 100 * splitting_cm
field_squared = const.mu_0 * const.hbar * omega_Sc / 2
mode_density = omega_Sc**2 / ((2 * np.pi * const.c)**3 * const.hbar)
mode_rates = np.zeros(6)
cosines, weights = np.polynomial.legendre.leggauss(6)
for cosine, weight in zip(cosines, weights):
    sine = np.sqrt(1 - cosine**2)
    for phi in 2 * np.pi * np.arange(8) / 8:
        field_directions = (
            (cosine * np.cos(phi), cosine * np.sin(phi), -sine),
            (-np.sin(phi), np.cos(phi), 0.0))
        for direction in field_directions:
            amplitude = np.tensordot(direction, elements, axes=1)
            mode_rates += (weight * 2 * np.pi / 8 * 2 * np.pi / const.hbar
                           * field_squared * mode_density
                           * (abs(amplitude)**2).sum(axis=0))
assert np.allclose(mode_rates / rate_Sc, 1, rtol=1e-9)

print("LINE STRENGTHS FROM THE CLOSED FORM (mu_B^2)")
for name, l_value, s_value, j in (
        ("2P 3/2-1/2", 1, 0.5, 1.5), ("3P 1-0", 1, 1.0, 1.0),
        ("3P 2-1", 1, 1.0, 2.0), ("2D 5/2-3/2", 2, 0.5, 2.5)):
    print(f"  {name}: {closed_strength(l_value, s_value, j):.6f}")
print(f"Lines checked with explicit matrices: {lines_tested}")
print(f"Largest deviation: {largest_error:.1e} mu_B^2")
print(f"Factor (g_s-1)^2 for the free-electron g_s: {(g_electron-1)**2:.6f}")
print("THREE d ELECTRONS, ENERGIES IN UNITS OF F2")
print(f"F4: {F4:.1f} F2; number of states: {len(triples)}")
print(f"Distinct energies without spin-orbit: {len(group_sizes)}")
print(f"Largest L+2S element between energies: {cross_moment:.1e}")
print(f"Largest sum l.s element between energies: {cross_spin_orbit:.3f}")
print(f"Strength between the two 2D terms: {strength_D_D:.1e} mu_B^2")
print(f"Strength between degenerate 2P and 2H: {strength_P_H:.1e} mu_B^2")
print(f"4F lines: closed form, then d^3 states at zeta={zeta_example} F2")
for name, pure, mixed in zip(("5/2-3/2", "7/2-5/2", "9/2-7/2"),
                             pure_F, example_inside):
    print(f"  4F {name}: {pure:.6f}, {mixed:.6f} mu_B^2")
print(f"4F to all other terms, same zeta: {example_outside:.6f} mu_B^2")
print("Doubling zeta from 0.0002 to 0.0004 F2 multiplies")
print(f"  the change of the 4F lines by {defect_ratio:.3f}")
print(f"  the strength to other terms by {outside_ratio:.3f}")
print("Sc 3d 4s^2 2D, J=5/2 -> 3/2")
print(f"Basis: {basis_name}; core electrons: {enclosed[-1]:.4f}")
print(f"3d orbital energy: {d_energies.mean():.5f} hartree")
print(f"<r^-3> of 3d: {inverse_cube:.4f} bohr^-3")
print(f"<(Z-Q)/r^3> of 3d: {screened_cube:.4f} bohr^-3")
print(f"Effective charge (ratio): {screened_cube/inverse_cube:.3f}")
print(f"Spin-orbit constant zeta: {zeta_cm:.2f} cm^-1")
print(f"Fine-structure splitting: {splitting_cm:.2f} cm^-1")
print(f"Wavelength: {1e4/splitting_cm:.2f} micrometre")
print(f"Line strength: {strength_Sc:.4f} mu_B^2")
print(f"Emission rate A: {rate_Sc:.4e} s^-1")
print(f"Radiative lifetime: {1/rate_Sc:.4e} s")
print(f"  = {1/rate_Sc/3600:.2f} hours")
print(f"A at a splitting of 100 cm^-1: "
      f"{emission_rate(100, strength_Sc, 2.5):.4e} s^-1")
print("no test failed")
```

Printed output:

```
LINE STRENGTHS FROM THE CLOSED FORM (mu_B^2)
  2P 3/2-1/2: 1.333333
  3P 1-0: 2.000000
  3P 2-1: 2.500000
  2D 5/2-3/2: 2.400000
Lines checked with explicit matrices: 53
Largest deviation: 2.8e-14 mu_B^2
Factor (g_s-1)^2 for the free-electron g_s: 1.004644
THREE d ELECTRONS, ENERGIES IN UNITS OF F2
F4: 0.6 F2; number of states: 120
Distinct energies without spin-orbit: 7
Largest L+2S element between energies: 1.2e-13
Largest sum l.s element between energies: 1.549
Strength between the two 2D terms: 4.6e-30 mu_B^2
Strength between degenerate 2P and 2H: 3.2e-29 mu_B^2
4F lines: closed form, then d^3 states at zeta=0.004 F2
  4F 5/2-3/2: 9.600000, 9.593649 mu_B^2
  4F 7/2-5/2: 12.857143, 12.848793 mu_B^2
  4F 9/2-7/2: 10.000000, 9.993501 mu_B^2
4F to all other terms, same zeta: 0.037241 mu_B^2
Doubling zeta from 0.0002 to 0.0004 F2 multiplies
  the change of the 4F lines by 3.999
  the strength to other terms by 4.003
Sc 3d 4s^2 2D, J=5/2 -> 3/2
Basis: def2-TZVP; core electrons: 20.0000
3d orbital energy: -0.22398 hartree
<r^-3> of 3d: 1.1686 bohr^-3
<(Z-Q)/r^3> of 3d: 13.1525 bohr^-3
Effective charge (ratio): 11.255
Spin-orbit constant zeta: 76.86 cm^-1
Fine-structure splitting: 192.15 cm^-1
Wavelength: 52.04 micrometre
Line strength: 2.4000 mu_B^2
Emission rate A: 7.6542e-05 s^-1
Radiative lifetime: 1.3065e+04 s
  = 3.63 hours
A at a splitting of 100 cm^-1: 1.0789e-05 s^-1
no test failed
```
